\section*{Tilted-field coincidence of spin and cyclotron splitting in a silicon inversion layer}

\section*{Problem}

Electrons are held at a Si(001)/SiO$_2$ interface. They occupy the two conduction-band valleys whose motion in the plane has the isotropic mass $m=0.19$, in units of the free-electron mass $m_e$. The $g$-factor is $g=2$. A magnetic field of fixed size $B$ is tilted by an angle $\theta$ from the surface normal, with $0\le\theta<90^\circ$.

\begin{enumerate}
\item For an ideally thin layer of independent electrons, find the tilt at which the spin splitting equals the cyclotron splitting.
\item Describe the energy levels at this tilt and away from it. How accurately must the sample be aligned?
\item The layer has a finite thickness. Treat the confinement as a triangular well of field $F$ and find the leading shift of the angle.
\item Estimate the shift caused by exchange between the electrons.
\item Decide whether the coincidence can be resolved in a good silicon transistor at low temperature.
\end{enumerate}

For the numbers take $B=10$ T, temperature 1.5 K, electron density $n=10^{12}$ cm$^{-2}$, depletion charge density $n_d=10^{11}$ cm$^{-2}$, mobility 15000 cm$^2$/Vs and valley splitting 0.2 meV. These are rough typical values. The mass normal to the surface is $m_z=0.92$, and the relative permittivities are 11.7 for Si and 3.9 for SiO$_2$.

\section*{Solution}

\subsection*{1. The two splittings}

The algebra uses atomic units, $\hbar=e=m_e=1$, in which the Bohr magneton is $1/2$. Let $z$ be the surface normal and let the in-plane part of the field point along $x$:
\begin{equation}
\mathbf B=(B_\parallel,0,B_\perp),\qquad B_\parallel=B\sin\theta,\quad B_\perp=B\cos\theta .
\end{equation}
The vector potential $\mathbf A=(0,\,B_\perp x-B_\parallel z,\,0)$ gives this field, since $-\partial_zA_y=B_\parallel$ and $\partial_xA_y=B_\perp$. The electron has charge $-1$, so its kinetic momentum is $\mathbf p+\mathbf A$.

In an ideally thin layer $z=0$, and $B_\parallel$ drops out of the orbital motion. The Hamiltonian does not contain $y$, so $p_y$ may be replaced by a number $k_y$:
\begin{equation}
H_{\rm orb}=\frac{p_x^2}{2m}+\frac{(k_y+B_\perp x)^2}{2m}
=\frac{p_x^2}{2m}+\frac{B_\perp^2}{2m}\,(x-x_0)^2,\qquad x_0=-\frac{k_y}{B_\perp}.
\end{equation}
This is an oscillator. Equating $B_\perp^2/2m$ with $m\omega_c^2/2$ gives the cyclotron splitting
\begin{equation}
\omega_c=\frac{B\cos\theta}{m}.
\end{equation}

The spin has no preferred direction when $g$ is isotropic and spin--orbit coupling is neglected. Its Hamiltonian is
\begin{equation}
H_s=\frac g2\,\mathbf B\cdot\frac{\boldsymbol\sigma}{2}=\frac g4\,\mathbf B\cdot\boldsymbol\sigma .
\end{equation}
Because $\sigma_i\sigma_j+\sigma_j\sigma_i=2\delta_{ij}$, the square of $\mathbf B\cdot\boldsymbol\sigma$ is $B^2$. Its trace is zero, so its eigenvalues are $+B$ and $-B$. The spin levels are $\pm gB/4$, and their splitting is
\begin{equation}
\Delta_s=\frac{gB}{2}
\end{equation}
at every tilt. The orbit responds to the normal component of the field and the spin to the whole field. Tilting at fixed $B$ therefore lowers one splitting and leaves the other unchanged. Their ratio is
\begin{equation}
r=\frac{\Delta_s}{\omega_c}=\frac{gm}{2\cos\theta}.
\label{ratio}
\end{equation}
Setting $r=1$ gives
\begin{equation}
\cos\theta_0=\frac{gm}{2}=\frac{2\times0.19}{2}=0.19,
\qquad \theta_0=79.05^\circ=1.380\ \text{rad}.
\label{angle}
\end{equation}
The ratio rises steadily with $\theta$, so this is the one solution in the stated range. The field strength has cancelled. If $gm/2$ exceeded 1, the spin splitting would be the larger one already at zero tilt and there would be no solution.

In ordinary units $\Delta_s=g\mu_BB$, where $\mu_B$ is the Bohr magneton. At 10 T this is 1.158 meV, or 13.4 K when divided by Boltzmann's constant. The cyclotron splitting at zero tilt is $1.158/0.19=6.093$ meV. At $\theta_0$ the normal field is $10\times0.19=1.90$ T, and the cyclotron splitting has fallen to $6.093\times0.19=1.158$ meV.

The mass 0.19 depends on the valleys that are filled. The other four valleys have in-plane masses $m_x=0.19$ and $m_y=0.92$, or the reverse. The oscillator is then $p_x^2/2m_x+B_\perp^2(x-x_0)^2/2m_y$, so that
\begin{equation}
\frac{m_x\omega_c^2}{2}=\frac{B_\perp^2}{2m_y}
\quad\Longrightarrow\quad
\omega_c=\frac{B_\perp}{\sqrt{m_xm_y}} .
\label{aniso}
\end{equation}
Here $\sqrt{0.19\times0.92}=0.418$ replaces $m$, and the coincidence would lie at $65.3^\circ$.

\subsection*{2. The levels and the alignment}

The orbital and spin Hamiltonians commute, so their energies add:
\begin{equation}
E_{N,s}=\left(N+\tfrac12\right)\omega_c+\tfrac s2\,\Delta_s,\qquad N=0,1,2,\dots,\quad s=\pm1 .
\end{equation}
The upper spin level of one Landau level and the lower spin level of the next are separated by
\begin{equation}
E_{N+1,-}-E_{N,+}=\omega_c-\Delta_s=\omega_c(1-r).
\end{equation}
This vanishes at $\theta_0$ for every $N$. The lowest level, $E_{0,-}$, has no partner. Above it the levels come in pairs, spaced by $\omega_c$.

\begin{center}
\begin{tabular}{cccc}
tilt & $\omega_c$ (meV) & $\Delta_s$ (meV) & $r$\\ \hline
$0^\circ$ & 6.093 & 1.158 & 0.190\\
$60^\circ$ & 3.046 & 1.158 & 0.380\\
$70^\circ$ & 2.084 & 1.158 & 0.556\\
$79.05^\circ$ & 1.158 & 1.158 & 1.000\\
$82^\circ$ & 0.848 & 1.158 & 1.365
\end{tabular}
\end{center}

At $70^\circ$ the steps up the ladder alternate between $\Delta_s=1.158$ meV and $\omega_c-\Delta_s=0.926$ meV. The second is a fifth smaller than the first. Equal spacing needs $\Delta_s=\omega_c-\Delta_s$, hence $r=1/2$ and $\cos\theta=gm=0.38$. This second special tilt lies between $60^\circ$ and $70^\circ$.

The closing gaps can be labelled by the filling factor $\nu=2\pi n/B_\perp$, the number of filled levels when each spin and valley is counted separately. Suppose the valley splitting is negligible. Each $E_{N,s}$ then takes two units of $\nu$, one per valley. The gap above $E_{N,+}$ occurs at $\nu=4(N+1)$, and these gaps close at $\theta_0$. The gaps above $E_{N,-}$, at $\nu=4N+2$, stay open. In the example $\nu=21.8$ at $\theta_0$, close to the open gap at $\nu=22$. To see a closing gap one would change the density so that $\nu$ is 20 or 24.

For the alignment, take the logarithm of (\ref{ratio}) and differentiate:
\begin{equation}
\frac{d\ln r}{d\theta}=-\frac{d\ln\cos\theta}{d\theta}=\tan\theta .
\end{equation}
At $\theta_0$ the tangent is $\sqrt{1-0.19^2}/0.19=5.17$ per radian, or 9.0\% per degree. An alignment error of $0.1^\circ$ thus changes the ratio by about 0.9\%, so making the two splittings equal to within 1\% requires alignment to about $0.1^\circ$.

The same steepness makes the angle insensitive to small errors in $g$ or $m$. Differentiating $\cos\theta_0=gm/2$ gives $-\sin\theta_0\,\delta\theta=\cos\theta_0\,\delta\ln(gm)$, or
\begin{equation}
\delta\theta=-\cot\theta_0\;\delta\ln(gm).
\label{sens}
\end{equation}
Replacing $g=2$ by the free-electron value 2.0023 moves the angle by $-0.013^\circ$.

\subsection*{3. Finite thickness}

Let $H_z=p_z^2/2m_z+Fz$ for $z>0$, with a hard wall at $z=0$. Its states $|n\rangle$ have energies $E_n$, and $\bar z=\langle0|z|0\rangle$. With $\pi_y=k_y+B_\perp x-B_\parallel\bar z$, the kinetic momentum along $y$ is $\pi_y-B_\parallel(z-\bar z)$. Squaring it gives
\begin{equation}
H=\frac{p_x^2+\pi_y^2}{2m}+H_z-\frac{B_\parallel}{m}\pi_y(z-\bar z)+\frac{B_\parallel^2}{2m}(z-\bar z)^2 .
\end{equation}
In first order the last term adds the same energy to every Landau level of the lowest subband, so it does not alter $\omega_c$. The term linear in $z-\bar z$ has no average in $|0\rangle$ and acts in second order. If $\omega_c$ is small compared with $E_n-E_0$, it contributes
\begin{equation}
-\frac{B_\parallel^2}{m^2}\,\pi_y^2\,S,\qquad
S=\sum_{n\ge1}\frac{|\langle n|z|0\rangle|^2}{E_n-E_0}.
\end{equation}
Adding this to $\pi_y^2/2m$ changes the mass along $y$:
\begin{equation}
\frac1{m_y}=\frac1m\,(1-\eta),\qquad \eta=\frac{2B_\parallel^2S}{m}.
\end{equation}
The motion along $y$ becomes heavier. By (\ref{aniso}) the cyclotron splitting is $B_\perp/\sqrt{mm_y}=(B\cos\theta/m)\sqrt{1-\eta}$, and the condition for coincidence becomes
\begin{equation}
\cos\theta\,\sqrt{1-\eta}=\frac{gm}{2}.
\end{equation}

The sum $S$ can be found without the excited states. A small change $\delta F$ of the well field adds $\delta F\,z$ to $H_z$, and second-order perturbation theory gives the energy $-S\,\delta F^2$. The Taylor series of $E_0(F)$ gives $\tfrac12E_0''\,\delta F^2$ for the same term, so $S=-E_0''/2$. The substitution $z=(2m_zF)^{-1/3}\zeta$ turns the well into
\begin{equation}
H_z=\frac{F^{2/3}}{(2m_z)^{1/3}}\left(-\frac{d^2}{d\zeta^2}+\zeta\right).
\end{equation}
The bracket contains no parameters, so $E_0\propto F^{2/3}$. Therefore
\begin{equation}
E_0''=\frac23\left(-\frac13\right)\frac{E_0}{F^2}=-\frac{2E_0}{9F^2},\qquad S=\frac{E_0}{9F^2}.
\end{equation}

For $F$ take the mean field in the electron layer. All the depletion charge and, on average, half the electron charge contribute, so $F=4\pi(n_d+n/2)/11.7$. This equals 0.0928 MV/cm, a force of 9.28 meV/nm. A finite-difference solution of the well gives $E_0=35.72$ meV and $E_1-E_0=26.73$ meV. Then
\begin{equation}
S=\frac{35.72}{9\times9.28^2}=0.0461\ \text{nm}^2/\text{meV}.
\end{equation}
To evaluate $\eta$, note that $B_\parallel$ corresponds to the energy $1.158\sin\theta_0=1.137$ meV, and that $\hbar^2/m_e=76.2$ meV\,nm$^2$. Hence
\begin{equation}
\eta=\frac{2\times1.137^2\times0.0461}{0.19\times76.2}=0.0082 .
\end{equation}
To first order in $\eta$ the factor $\sqrt{1-\eta}$ acts like an increase of $\ln(gm)$ by $\eta/2$. Equation (\ref{sens}) gives $\delta\theta=-(\eta/2)\cot\theta_0$, about $-0.05^\circ$. Diagonalizing $H$ with ten subbands and sixteen oscillator states also gives $-0.05^\circ$. Both figures belong to the triangular well. In a real layer the field made by the electrons fades across the layer, so the well is softer and the shift larger. Solving the Schr\"odinger and Poisson equations together for these densities, without image, exchange or correlation potentials, gives about $-0.12^\circ$. The triangular well thus supplies the form of the shift and its rough size. The shift is negative because the weakened cyclotron splitting meets the spin splitting at a smaller tilt. It grows as $B^2$ at this order, so the angle is no longer strictly independent of the field.

\subsection*{4. Exchange}

Exchange lowers the energy of an electron through its interaction with the electrons of its own spin in its own valley. The majority spin has more such partners and gains more, which widens the spin splitting to some $\Delta^*$. The estimate below is a mean-field one with static screening. It holds the mass fixed and ignores the Landau structure of the density of states.

For parabolic bands split by $\Delta^*$ and filled to a common Fermi level, the occupied discs in momentum space have radii
\begin{equation}
k_\pm^2=k_F^2\pm m\Delta^* .
\end{equation}
Here $k_F^2=\pi n$, because two spins and two valleys each hold $k_F^2/4\pi$ electrons per area. The exchange energy of a state is minus the interaction $V$ integrated over its own disc. The two spins differ by the ring between $k_-$ and $k_+$, whose area is $2\pi m\Delta^*$. Dividing by $(2\pi)^2$ gives $N\Delta^*$ states per area, with $N=m/2\pi$. For a thin ring,
\begin{equation}
\Delta^*=\frac{gB}{2}+N\langle V\rangle\Delta^*
\quad\Longrightarrow\quad
g^*=\frac{g}{1-N\langle V\rangle},
\end{equation}
where $\langle V\rangle$ is the average over the angle $\varphi$ between two points of the Fermi circle, a distance $q=2k_F\sin(\varphi/2)$ apart.

At the interface the bare interaction is $v=2\pi/\kappa q$, with $\kappa=(11.7+3.9)/2=7.8$. Screening by the total density of states $4N$ gives
\begin{equation}
V=\frac{v}{1+4Nv}=\frac{2\pi}{\kappa(q+q_s)},\qquad q_s=\frac{8\pi N}{\kappa}=\frac{4m}{\kappa}.
\end{equation}
Since $2\pi N/\kappa=m/\kappa=q_s/4$,
\begin{equation}
N\langle V\rangle=\frac14\left\langle\frac{q_s}{q+q_s}\right\rangle<\frac14 .
\end{equation}
This model thus keeps $g^*$ below $4g/3$ at any density. Numerical averaging gives $N\langle V\rangle=0.223$ for the example, so $g^*=2/0.777=2.57$. The coincidence moves to $\cos\theta=0.19\times2.57/2=0.244$, or about $76^\circ$. The shift of about $-3^\circ$ is far larger than that from thickness.

\subsection*{5. A real transistor}

The Fermi energy is $\pi n/2m=6.3$ meV. In the triangular well the next subband lies 26.7 meV above the lowest one, and the other four valleys, with normal mass 0.19, start 24.7 meV above it. In the softer self-consistent potential of part 3 both distances shrink to about 14 meV. This is still well above the Fermi energy. Both are therefore empty at 1.5 K, so the use of one subband and of the mass 0.19 is consistent.

With scattering time $\tau$, the product $\omega_c\tau$ equals mobility times normal field: $1.5\ \text{m}^2/\text{Vs}\times1.90\ \text{T}=2.85$. The broadening $\hbar/\tau$ is $1.158/2.85=0.41$ meV. The thermal energy is 0.13 meV and the assumed valley splitting 0.2 meV. All three are below the common splitting of 1.158 meV, so the pairing of levels should be visible, though not sharply. The mobility fixes the transport time; if the levels decay faster than the current does, they are broader than this. The conclusion is sensitive to that. For Lorentzian levels of full width $\hbar/\tau$, the contrast $(\max-\min)/(\max+\min)$ of the thermally averaged density of states at $\theta_0$ is about 0.28. It falls to about 0.03 if the level lifetime is three times shorter.

Visible pairing does not yet fix the angle. At fixed $B$ a smaller tilt leaves a larger $\omega_c$ against the same broadening. For independent electrons with Lorentzian levels of full width $\hbar/\tau$, the local maximum of the contrast that belongs to the pairing then lies near $76^\circ$, not at $\theta_0$. At small tilt, where $\omega_c$ is several times larger, the contrast is stronger still. To locate the coincidence, one should hold the normal field fixed and raise the total field while tilting. Then $\omega_c$ stays constant, and the contrast passes through a minimum near $r=1/2$ and peaks at $r=1$. It peaks again at the higher coincidences $r=2,3,\dots$ A valley splitting that is the same for all $N$ and $s$ leaves condition (\ref{angle}) unchanged within each valley.

At 300 K the thermal energy is 25.9 meV, over twenty times the splitting, and the coincidence is lost. A room-temperature channel mobility of roughly 300 cm$^2$/Vs would also give $\omega_c\tau$ of only about 0.06. The oxide field, $4\pi(n+n_d)/3.9$ without fixed oxide charge, is 0.51 MV/cm. That is far below the rough 10 MV/cm at which good SiO$_2$ breaks down.

The assumption that matters most in a real layer is that of independent electrons. The angle $79.05^\circ$ answers the question for $m=0.19$ and $g=2$. With interactions the spin splitting is enhanced, and the estimate above places the coincidence near $76^\circ$ at this density. Because static screening and a fixed mass are crude here, that figure shows the direction and the order of magnitude of the shift, not its value to a degree. Read in reverse, a measured coincidence angle gives the product of the effective $g$-factor and mass, $g^*m^*=2\cos\theta$, and not either factor alone.
